# High-Field Resonance Separation of an Axial Spin Triplet versus Field Angle

## Problem

A point defect has a spin-triplet state, $S=1$, with an isotropic $g$ factor and an axial zero-field splitting. Its spin Hamiltonian, divided by Planck's constant, is

$$\frac{H}{h}=x\,\mathbf b\cdot\mathbf S+D\left[(\mathbf n\cdot\mathbf S)^2-\tfrac23\right],\qquad x=\frac{g\mu_BB}{h}.$$

Here $\mathbf S$ is dimensionless, $\mathbf n$ is the unit vector along the defect axis, $\mathbf b$ is the unit vector along the magnetic field, and $\theta$ is the angle between them. Both $D$ and the Zeeman frequency $x$ are frequencies. In high field, $|D|\ll x$, the levels are labelled by the spin projection $m=+1,0,-1$ along $\mathbf b$. The two resonances with $|\Delta m|=1$ have the frequencies

$$\nu_+=E_{+1}-E_0,\qquad \nu_-=E_0-E_{-1},$$

where the $E_m$ are energies divided by $h$. Their signed separation is $\Delta=\nu_+-\nu_-$.

1. Find $\Delta(\theta)$ to first order in $D$, and the angle at which it vanishes.
2. Find the second-order shifts of the two resonances.
3. Determine whether the lines coincide at the angle of part 1. Find the leading remainder there and the true angle of coincidence at fixed field.
4. Suppose instead that the microwave frequency $\nu$ is held fixed and the field is swept. Find the separation of the resonance fields.
5. Evaluate the results for $D=1.3$ GHz, $g=2.00$ and $\nu=9.5$ GHz, and estimate which neglected effects matter near coincidence.

## Solution

### 1. First order

Take the $z$ axis along the field and let $\mathbf n$ lie in the $xz$ plane. With $c=\cos\theta$ and $s=\sin\theta$, $\mathbf n\cdot\mathbf S=cS_z+sS_x$, and

$$(\mathbf n\cdot\mathbf S)^2=c^2S_z^2+s^2S_x^2+sc\,(S_zS_x+S_xS_z).$$

The order of the operators is kept because they do not commute. In the basis $m=+1,0,-1$,

$$S_x^2=\frac12\begin{pmatrix}1&0&1\\0&2&0\\1&0&1\end{pmatrix},\qquad
S_zS_x+S_xS_z=\frac1{\sqrt2}\begin{pmatrix}0&1&0\\1&0&-1\\0&-1&0\end{pmatrix}.$$

The diagonal elements of the splitting term are therefore

$$m=\pm1:\quad D\left(c^2+\frac{s^2}2-\frac23\right)=\frac D6(3c^2-1),$$

$$m=0:\quad D\left(s^2-\frac23\right)=-\frac D3(3c^2-1).$$

Define $a=D(3c^2-1)$. The first-order levels are $E_{\pm1}=\pm x+a/6$ and $E_0=-a/3$, so

$$\nu_+=x+\frac a2,\qquad \nu_-=x-\frac a2,$$

$$\boxed{\Delta^{(1)}=a=D(3\cos^2\theta-1)}$$

This vanishes when $\cos^2\theta=1/3$, which in the range $0$ to $90^\circ$ means

$$\theta_m=\arccos\frac1{\sqrt3}=54.7^\circ.$$

The separation goes from $2D$ at $\theta=0$ to $-D$ at $90^\circ$. The change of sign means that the two transitions exchange places in the spectrum. A spectrum that does not identify the transitions gives $|\Delta|$ alone.

The physical reason for the zero is that a strong field fixes the spin's quantization axis, so that only the part of the splitting tensor diagonal along this axis acts at first order. For an axial traceless tensor this part is proportional to $3\cos^2\theta-1$. The value of $D$ sets the scale of the separation but not the angle of its first-order zero.

### 2. Second order

Write the off-diagonal elements as

$$u=\frac{Dsc}{\sqrt2},\qquad w=\frac{Ds^2}{2}.$$

The complete matrix is then

$$\frac Hh=\begin{pmatrix}x+a/6&u&w\\u&-a/3&-u\\w&-u&-x+a/6\end{pmatrix}.$$

In second-order perturbation theory each squared element is divided by the unperturbed energy of the shifted level minus that of the other level:

$$E_{+1}^{(2)}=\frac{u^2}{x}+\frac{w^2}{2x},\qquad
E_0^{(2)}=\frac{u^2}{-x}+\frac{u^2}{x}=0,$$

$$E_{-1}^{(2)}=-\frac{u^2}{x}-\frac{w^2}{2x}.$$

The middle level is pushed equally from above and below. The outer levels move apart by equal amounts, so both transition frequencies rise by $K/x$, where

$$K=u^2+\frac{w^2}{2}=D^2\left(\frac{s^2c^2}{2}+\frac{s^4}{8}\right)
=\frac{D^2s^2(1+3c^2)}8.$$

The last form uses $4c^2+s^2=1+3c^2$. At fixed field, the second order thus moves the pair of lines as a whole and leaves $\Delta$ unchanged.

### 3. The remainder and the true coincidence

The trace of $H$ is zero, so $E_{+1}+E_{-1}=-E_0$. Hence

$$\Delta=E_{+1}+E_{-1}-2E_0=-3E_0.$$

This relation is exact, with $E_0$ understood as the middle level. The separation can therefore be found from the characteristic equation alone.

For a traceless $3\times3$ matrix, that equation is $E^3+ME-\det(H/h)=0$, where $M$ is the sum of the three principal $2\times2$ minors. The terms linear in $x$ cancel in this sum, leaving

$$M=-x^2-\frac{a^2}{12}-2u^2-w^2=-x^2-\frac{a^2}{12}-2K.$$

Writing out the angular factors gives

$$\frac{a^2}{12}+2K=\frac{D^2}{12}\left[(9c^4-6c^2+1)+(3+6c^2-9c^4)\right]=\frac{D^2}3,$$

so $M=-(x^2+D^2/3)$.

For the determinant, expansion along the first row gives

$$\det\frac Hh=\left(x+\frac a6\right)\left[\frac a3\left(x-\frac a6\right)-u^2\right]
-u\left[u\left(\frac a6-x\right)+uw\right]+w\left[-u^2+\frac{aw}3\right].$$

The terms in $x^2$ sum to $ax^2/3$. The terms linear in $x$ are $-a^2x/18+a^2x/18-u^2x+u^2x=0$. The remaining constant is the determinant at zero field. There the levels are $D/3$, $D/3$ and $-2D/3$, because $(\mathbf n\cdot\mathbf S)^2$ has eigenvalues 1, 1 and 0. Their product is $-2D^3/27$. Thus

$$E^3-\left(x^2+\frac{D^2}3\right)E-\left(\frac{ax^2}3-\frac{2D^3}{27}\right)=0.$$

Insert $E=E_0=-\Delta/3$ and multiply by $-27$:

$$\Delta^3-(9x^2+3D^2)\Delta+9ax^2-2D^3=0.\tag{1}$$

Now set $\Delta=a+\delta$. The terms $9ax^2$ cancel, and to leading order in $D/x$

$$9x^2\delta=a^3-3D^2a-2D^3=(a-2D)(a+D)^2.$$

Since $a-2D=-3Ds^2$ and $a+D=3Dc^2$, the right-hand side is $-27D^3s^2c^4$. Therefore

$$\boxed{\Delta=D(3\cos^2\theta-1)-\frac{3D^3\sin^2\theta\cos^4\theta}{x^2}
+O\left(\frac{D^5}{x^4}\right)}$$

The next term has two more powers of $D/x$ because (1) contains the field through $x^2$. At $\theta_m$, where $s^2=2/3$ and $c^4=1/9$, the separation is

$$\Delta(\theta_m)\simeq-\frac{2D^3}{9x^2}.$$

The first-order part vanishes at $54.7^\circ$, but the full separation does not. The lines coincide where $\Delta=0$ satisfies (1), that is, where $9ax^2=2D^3$:

$$\cos^2\theta_c=\frac13+\frac{2D^2}{27x^2}\qquad(\text{fixed field}).$$

This is exact within the model. At coincidence $E_0=0$, and the other roots are $\pm\sqrt{x^2+D^2/3}$, so the zero does belong to the middle level. A real angle requires $|D|\le3x$. For $x$ well below $|D|$, however, the middle level is no longer mainly $m=0$. At $x=0.4|D|$ its $m=0$ weight at $\theta_c$ is about 0.24, and for a microwave field perpendicular to $\mathbf b$ one transition is about ten times weaker than the other. There the formula describes equally spaced levels rather than two lines of comparable strength. Since $\cos^2\theta_c>1/3$, the angle $\theta_c$ is smaller than $\theta_m$ for either sign of $D$.

Two limits check the result. At $\theta=0$ the Hamiltonian is diagonal and $\Delta=2D$, with no correction. At $90^\circ$, $a=-D$, and $\Delta=-D$ satisfies (1) identically, so in high field there is again no correction. The factor $\sin^2\theta\cos^4\theta$ vanishes at both ends, as it must.

### 4. Separation in a field sweep

To find the resonance fields, the sum of the two transition frequencies is also needed. Let $W=E_{+1}-E_{-1}=\nu_++\nu_-$. Because $E_{+1}+E_{-1}=-E_0$, the product of the outer levels is $(E_0^2-W^2)/4$. The sum of pair products of the roots equals $M$:

$$-E_0^2+\frac{E_0^2-W^2}{4}=-x^2-\frac{D^2}{3}.$$

With $E_0=-\Delta/3$ this gives

$$\frac W2=\sqrt{x^2+\frac{D^2}3-\frac{\Delta^2}{12}},\qquad
\nu_\pm=\frac W2\pm\frac\Delta2.$$

Let $x_+$ and $x_-$ be the Zeeman frequencies at which $\nu_+=\nu$ and $\nu_-=\nu$. Put $T=-3D^3s^2c^4$. Using $D^2/3-a^2/12=2K$, the expansion of the square root is $W/2=x+K/x+O(D^4/x^3)$. The resonance conditions become

$$x_\pm=\nu-\frac K{x_\pm}\mp\left(\frac a2+\frac T{2x_\pm^2}\right)+O\left(\frac{D^4}{\nu^3}\right).$$

Subtract the upper-sign equation from the lower-sign one. The common shift does not cancel completely, because the two resonances occur at different fields:

$$-K\left(\frac1{x_-}-\frac1{x_+}\right)=K\,\frac{x_--x_+}{x_-x_+}\simeq\frac{Ka}{\nu^2}.$$

The omitted terms of order $D^4/\nu^3$ have the same form in both equations, so their difference carries another factor $D/\nu$. Hence

$$\boxed{x_--x_+=a+\frac{Ka-3D^3\sin^2\theta\cos^4\theta}{\nu^2}
+O\left(\frac{D^5}{\nu^4}\right)}$$

The separation in field is this frequency multiplied by $h/(g\mu_B)$. For $D>0$ and $\theta=0$ it is positive: the $0\leftrightarrow+1$ transition already has an added frequency $D$ and needs less field.

At $\theta_m$ the term $Ka$ vanishes, and the remainder is $-2D^3/(9\nu^2)$. At $90^\circ$ the formula gives $-D-D^3/(8\nu^2)$. A field sweep therefore has a correction there, although the fixed-field separation has none.

At coincidence in the sweep the levels are $-\nu,0,\nu$, so $x^2=\nu^2-D^2/3$. Substitution in the fixed-field condition gives

$$\cos^2\theta_c=\frac13+\frac{2D^2}{27(\nu^2-D^2/3)}\qquad(\text{fixed frequency}).$$

### 5. Numerical example

The expansion parameter is $D/\nu=1.3/9.5=0.137$. For $g=2.00$, $h/(g\mu_B)=35.72$ mT/GHz, so $D$ corresponds to 46.44 mT and $x=\nu$ to 339.4 mT. At $45^\circ$, for example, the first-order separation is $D/2$, or $23.22$ mT.

The table compares this law with resonance fields found by diagonalizing the full matrix. All separations are $B_--B_+$ at fixed microwave frequency.

| $\theta$ (deg) | First order (mT) | Diagonalized (mT) |
|---:|---:|---:|
| 0 | 92.88 | 92.88 |
| 30 | 58.05 | 57.79 |
| 45 | 23.22 | 22.96 |
| 54.74 | 0.00 | −0.19 |
| 60 | −11.61 | −11.77 |
| 90 | −46.44 | −46.55 |

The third-order formula reproduces the diagonalized values in this table to the digits shown. At $\theta_m$ it gives

$$-\frac{2(1.3)^3}{9(9.5)^2}\ \text{GHz}=-5.41\ \text{MHz},$$

which corresponds to $-0.19$ mT. The second-order shift common to both lines is larger, $K/\nu=29.6$ MHz, but it does not separate them. The swept lines cross at $54.65^\circ$, which is $0.085^\circ$ below $\theta_m$, at a field of 338.3 mT.

### Neglected effects in a real defect

The parameters are rough typical values for the neutral divacancy in 4H-SiC whose axis lies along the crystal $c$ axis, observed at X band. Such centres share one field angle, and therefore the same first-order zero, even if their values of $D$ differ. Basal divacancies have other axes and a transverse splitting, and contribute lines to which the present formula does not apply. The following trial perturbations are round numbers chosen to set scales, not measured constants.

**Alignment.** The slope of the first-order separation is $-3D\sin2\theta$ per radian. At $\theta_m$ this slope is $-2.29$ mT per degree, so a tilt of $1^\circ$ changes the separation by about twelve times the magnitude of the third-order remainder. An alignment error of $0.085^\circ$ is enough to imitate or cancel that remainder.

**Transverse splitting.** Strain or lower symmetry adds $E(S_X^2-S_Y^2)$, where $X,Y$ are axes perpendicular to $\mathbf n$. In the state with zero projection along $\mathbf b$, $\langle S_j^2\rangle=1-b_j^2$. The middle level moves by $-E(b_X^2-b_Y^2)=-E\sin^2\theta\cos2\varphi$, where $\varphi$ is the field azimuth measured from $X$. Since $\Delta=-3E_0$, the separation gains $3E\sin^2\theta\cos2\varphi$. For $E=5$ MHz and $\varphi=0$ this is 10 MHz at $\theta_m$; diagonalization gives a change of 0.36 mT. At $\varphi=0$, a splitting $E$ of only 2.7 MHz cancels the third-order remainder, so at this azimuth $E$ must be well below this value, or known independently, before the remainder can be identified. At $\varphi=45^\circ$ the first-order effect of $E$ vanishes.

**Anisotropic $g$.** If $g_\perp$ is smaller than $g_\parallel$ by $0.001$, the spin's quantization axis turns slightly towards the defect axis. The separation changes by 0.03 mT, while the centre of the pair moves by 0.11 mT.

**Drift of $D$.** A 1% rise in $D$, standing for a change of temperature, alters the separation by 0.93 mT at $\theta=0$ but by $-0.006$ mT at $\theta_m$. The insensitivity at $\theta_m$ follows from the missing first-order term: what remains is a 3% change of a small cubic remainder.

**Hyperfine coupling.** Some centres have a neighbouring $^{13}$C or $^{29}$Si nucleus, each with spin $1/2$. For an isotropic coupling $A=50$ MHz and nuclear projection $m_I$ along the field, the first-order energies of the outer levels shift by $\pm Am_I$. At this order both $\nu_+$ and $\nu_-$ shift by $+Am_I$, so each line splits by about $A$, or 1.79 mT, while the separation at equal $m_I$ is unchanged. Diagonalization with one such nucleus gives splittings of 49.8 and 50.1 MHz for $m=+1$ and $m=-1$.

It also gives a splitting of 6.4 MHz for $m=0$, which the first-order picture does not contain. The cause is mixing by the zero-field term. To first order the middle state is $|0\rangle-(u/x)(|{+1}\rangle+|{-1}\rangle)$. It has a transverse spin

$$\langle S_x\rangle=-\frac{2\sqrt2\,u}{x}=-\frac{2Dsc}{x}\approx-0.13,$$

and $0.13A\approx6.5$ MHz. The nuclear spin is therefore quantized along different directions in the middle and outer levels, and each half of a split line is itself a pair of components about 6.4 MHz apart. For this trial $A$ the spacing exceeds the 5.4 MHz remainder. It scales as about $0.13A$, so it does so only for $A$ above about 42 MHz; for $A=13$ MHz it is 1.7 MHz. The nuclear Zeeman energy, a few megahertz at this field, was omitted; it changes the spacings and relative strengths of the components, so this is an estimate of scale rather than a predicted line pattern. The hyperfine coupling changes the separation computed from the mean energies of the three level pairs by about 0.001 MHz.

Among these trial perturbations, a tilt of $1^\circ$ changes the separation at $\theta_m$ the most; the ranking depends on the trial magnitudes chosen. The remainder of 0.19 mT appears directly as a doublet only if the lines are narrow. Two equal absorption lines at this distance show a dip for a full width at half maximum below about 0.23 mT if Gaussian, or 0.34 mT if Lorentzian. Strain must also be small. At lower field the expansion in $D/x$ deteriorates. The fixed-field separation is then the middle root of (1), and the resonance fields follow from the closed expressions for $\nu_\pm$ in part 4, with $\nu_\pm$ understood as the gaps between adjacent levels, which need no longer carry the labels $m$. The resonance fields and level splittings used here are listed in the numerical output below.

## Values computed for the example and the checks

```
D = 1.30 GHz, g = 2.00, microwave = 9.50 GHz
D/nu = 0.1368
field per frequency h/(g muB) = 35.724 mT/GHz
field at x = nu: 339.38 mT
D in field units = 46.44 mT
first-order zero angle = 54.7356 deg
Field sweep; B_up: 0<->+1, B_low: -1<->0; all fields in mT
deg     B_up    B_low   exact   first   third-order sum
 0.00   292.94   385.82   92.88   92.88   92.88
15.00   297.47   380.91   83.44   83.55   83.45
30.00   309.86   367.65   57.79   58.05   57.79
45.00   326.91   349.87   22.96   23.22   22.96
54.74   338.41   338.22   -0.19    0.00   -0.19
60.00   344.21   332.45  -11.77  -11.61  -11.77
75.00   357.09   319.87  -37.22  -37.11  -37.22
90.00   361.85   315.30  -46.55  -46.44  -46.55
At the first-order zero angle:
fixed-field exact Delta, x = nu: -5.376 MHz
-2D^3/(9 nu^2) = -5.410 MHz
field-swept exact separation = -0.1939 mT
common second-order shift K/nu = 29.65 MHz
exact crossing, fixed field x = nu: 54.6514 deg
exact crossing, field sweep: 54.6508 deg
field at swept crossing = 338.32 mT
Neglected effects at that angle (changes of separation):
1 deg more tilt: -2.285 mT (first-order slope: -2.293 mT)
E = 5.0 MHz, phi = 0: 0.356 mT
g_par - g_perp = 0.0010: 0.0308 mT
same g anisotropy, shift of line centre: 0.1128 mT
D + 1 percent: -0.0059 mT
D + 1 percent, at 0 deg: 0.929 mT
Hyperfine trial A = 50.0 MHz = 1.786 mT
level splittings m=-1,0,+1: 50.07, 6.44, 49.83 MHz
hyperfine change between centres: 0.0010 MHz
```
